# Hydrogen polarizability from the Sternheimer equation and its LAPW p-space fraction: a program that tests the result

```python
# Hydrogen 1s in a field F z (Hartree atomic units, fixed nucleus, nonrelativistic).
# psi1 = F w(r) Y10 / r, (h - E0) w = -s, h = -1/2 d2/dr2 + 1/r^2 - 1/r, E0 = -1/2,
# s = (2/sqrt3) r^2 e^-r.  Claim: w = -(2/sqrt3)(r^2 + r^3/2) e^-r, alpha = 9/2.
# LAPW model: p function = a u + b udot for r < R (u regular at energy E, udot = du/dE),
# free outside.  Max of J[v] = -2(2<s|v> + <v|h-E0|v>) is 9/2 - Delta,
# Delta = S - 2 b.A^-1.b (2x2), D = log-derivative of the decaying solution k at E0,
# S = loss when v = 0 inside.  Limits: Delta -> R^9/15552 (R->0), fraction -> 2^20/3^13
# (R->inf, E=-1/8).  p = regular solution of (h-E0)p = -s with no r^2 term.
import numpy as np, sympy as sp, mpmath as mp
from numpy.polynomial.legendre import leggauss, legvander
from scipy.special import roots_laguerre, eval_genlaguerre
from scipy.linalg import eigh, null_space
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants
mp.mp.dps = 90

# ---- symbolic checks
r = sp.symbols('r', positive=True)
amp = 2/sp.sqrt(3)
s_ = amp*r**2*sp.exp(-r); w_ = -amp*(r**2 + r**3/2)*sp.exp(-r)
k_ = sp.exp(-r)*(2*r + 2 + 1/r)
pot = 1/r**2 - 1/r + sp.Rational(1, 2)
op = lambda f: -sp.diff(f, r, 2)/2 + pot*f
def I(f):
    return sp.simplify(sum(sp.integrate(sp.powsimp(t), (r, 0, sp.oo))
                           for t in sp.Add.make_args(sp.expand(f))))
D_ = -(2*r**3 + r + 1)/(r*(2*r**2 + 2*r + 1))
G_ = -amp*sp.exp(-r)*r*(2*r**3 + 5*r**2 + 6*r + 3)/(2*r**2 + 2*r + 1)
assert sp.simplify(op(w_) + s_) == 0 and sp.simplify(op(k_)) == 0
assert sp.simplify(sp.diff(k_, r)/k_ - D_) == 0
assert sp.simplify(sp.diff(w_, r) - D_*w_ - G_) == 0
alpha = -2*I(s_*w_)
assert alpha == sp.Rational(9, 2)
form = lambda f: I(sp.diff(f, r)**2/2 + pot*f**2)
v_ = -r**2*sp.exp(-3*r/4)
assert abs(sp.N(alpha + 2*(2*I(s_*v_) + form(v_)) - 2*form(v_ - w_), 30)) < 1e-20
dip2p = I(s_*r**2*sp.exp(-r/2)/sp.sqrt(24))
alpha2p = sp.simplify(2*dip2p**2/sp.Rational(3, 8))
assert alpha2p/alpha == sp.Rational(2**20, 3**13)
q = lambda m, n: (sp.Rational(m*n, 2) + 1)/(m + n - 1) + sp.Rational(1, 2)
gram = lambda t: sp.Matrix(len(t), len(t), lambda i, j: q(t[i], t[j])).det()
res5, res4 = gram([2, 4, 5])/gram([2, 4]), gram([2, 4])/gram([2])
assert 2*amp**2*res5/18**2 == sp.Rational(1, 15552) and 2*amp**2*res4/100 == sp.Rational(4, 525)

# ---- finite-field diagonalization in an s,p,d Laguerre basis
zeta, nb = 0.8, 24
x, wx = roots_laguerre(70); rr = x/(2*zeta)
P, dP = [], []
for l in range(3):
    L = np.array([eval_genlaguerre(n, 2*l + 2, x) for n in range(nb)])
    dL = np.array([-eval_genlaguerre(n - 1, 2*l + 3, x) if n else 0*x for n in range(nb)])
    f = x**(l + 1)*L
    df = 2*zeta*((l + 1)*x**l*L + x**(l + 1)*dL - f/2)
    nrm = np.sqrt((f*f) @ wx)[:, None]
    P.append(f/nrm); dP.append(df/nrm)
H0 = np.zeros((3*nb, 3*nb)); Z = H0.copy(); O = H0.copy()
blk = lambda l: slice(l*nb, (l + 1)*nb)
for l in range(3):
    H0[blk(l), blk(l)] = 0.5*(dP[l]*wx) @ dP[l].T + (P[l]*wx*(l*(l + 1)/(2*rr**2) - 1/rr)) @ P[l].T
    O[blk(l), blk(l)] = (P[l]*wx) @ P[l].T
    if l < 2:
        Z[blk(l), blk(l + 1)] = (l + 1)/np.sqrt((2*l + 1)*(2*l + 3))*(P[l]*wx*rr) @ P[l + 1].T
Z = Z + Z.T
low = lambda F: eigh(H0 + F*Z, O, eigvals_only=True)[0]
est = lambda F: -2*(low(F) - low(0.0))/F**2
alpha_ff = (4*est(2e-3) - est(4e-3))/3
e2p = eigh(H0[blk(1), blk(1)], O[blk(1), blk(1)], eigvals_only=True)[0]
assert abs(alpha_ff - 4.5) < 1e-5 and abs(e2p + 0.125) < 1e-9 and abs(low(0.0) + 0.5) < 1e-10

# ---- derived 2x2 formula from power series
Df, Gf, wf = (sp.lambdify(r, e, 'mpmath') for e in (D_, G_, w_))
dwf = sp.lambdify(r, sp.diff(w_, r), 'mpmath')
def sphere(R, E):
    R, E = mp.mpf(R), mp.mpf(E); n = int(5*R) + 60
    c, d = [mp.mpf(1), mp.mpf(-1)/2], [mp.mpf(0), mp.mpf(0)]
    for k in range(2, n):
        den = (k + 2)*(k + 1) - 2
        c.append((-2*c[k-1] - 2*E*c[k-2])/den)
        d.append((-2*d[k-1] - 2*E*d[k-2] - 2*c[k-2])/den)
    c = [a*R**k for k, a in enumerate(c)]; d = [a*R**k for k, a in enumerate(d)]
    e = [2/mp.sqrt(3)*(-R)**k/mp.factorial(k) for k in range(n)]
    inv = [mp.mpf(1)/(k + 5) for k in range(2*n)]
    dot = lambda a, b: R**5*mp.fsum(a[i]*mp.fdot(b, inv[i:i + n]) for i in range(n))
    val = lambda a: R**2*mp.fsum(a)
    der = lambda a: R*mp.fsum((k + 2)*t for k, t in enumerate(a))
    raw = (val(c), val(d))
    nr = mp.sqrt(dot(c, c)); c = [a/nr for a in c]; d = [a/nr for a in d]
    ov = dot(c, d); d = [b - ov*a for a, b in zip(c, d)]
    u, du, ud, dud, N = val(c), der(c), val(d), der(d), dot(d, d)
    us, uds, D, G, w = dot(c, e), dot(d, e), Df(R), Gf(R), wf(R)
    dE = E + mp.mpf(1)/2
    A11 = dE + u*(du - D*u)/2; A12 = ud*(du - D*u)/2; A22 = dE*N + ud*(dud - D*ud)/2
    b1, b2 = -us + u*G/2, -uds + ud*G/2
    ws = -mp.mpf(4)/3*(mp.gammainc(5, 0, 2*R)/32 + mp.gammainc(6, 0, 2*R)/128)
    S = 2*(-ws + w*G/2)
    det = A11*A22 - A12**2
    a, b = (A22*b1 - A12*b2)/det, (A11*b2 - A12*b1)/det
    assert abs(du*ud - u*dud - 2) < 1e-25
    jump = (a*du + b*dud - dwf(R)) - D*(a*u + b*ud - w)
    return dict(raw=raw, u=u, du=du, ud=ud, dud=dud, N=N, us=us, uds=uds, D=D, G=G, w=w, ws=ws,
                A=(A11, A12, A22), b=(b1, b2), c=(a, b), S=S, jump=jump,
                Delta=S - 2*(a*b1 + b*b2), Delta_u=S - 2*b1**2/A11)

def closed(R, E):
    kap = mp.sqrt(mp.mpc(-2*E))
    return mp.re(R**2*mp.exp(-kap*R)*mp.hyp1f1(2 - 1/kap, 4, 2*kap*R))
for E in (mp.mpf('-0.3'), mp.mpf('0.5')):
    raw = sphere(3, E)['raw']
    assert abs(raw[0] - closed(3, E)) < 1e-25
    assert abs(raw[1] - mp.diff(lambda t: closed(3, t), E)) < 1e-20

# ---- direct maximization of J: ODE functions inside, Legendre functions outside
A0 = 2/np.sqrt(3); src = lambda t: A0*t*t*np.exp(-t); V = lambda t: 1/t**2 - 1/t + 0.5
def ritz(R, E, use, N=60, smooth=False):
    r0, Lo = 1e-4, 30.0
    t, wt = leggauss(80); ri = r0 + (R - r0)*(t + 1)/2; wi = wt*(R - r0)/2
    def rhs(z, y):
        W = V(z) - 0.5 - E
        return [y[1], 2*W*y[0], y[3], 2*W*y[2] - 2*y[0], y[5], 2*V(z)*y[4] + 2*src(z)]
    y0 = [r0**2 - r0**3/2, 2*r0 - 1.5*r0**2, -r0**4/5, -0.8*r0**3, A0*r0**4/5, 0.8*A0*r0**3]
    Y = solve_ivp(rhs, (r0, R), y0, t_eval=np.append(ri, R), method='DOP853', rtol=1e-12, atol=1e-24).y
    m = len(use); f = Y[[2*i for i in use]]; df = Y[[2*i + 1 for i in use]]
    t, wt = leggauss(400); ro = R + Lo*(t + 1)/2; wo = wt*Lo/2
    Pv = legvander(t, N + 1).T; n = np.arange(N); sc = np.sqrt(4*n + 6.0)
    fo = np.vstack([f[:, -1:]*(1 - t)/2, (Pv[2:] - Pv[:-2])/sc[:, None]])
    dfo = np.vstack([-f[:, -1:]/Lo*np.ones_like(t), (2/Lo)*((2*n + 3)/sc)[:, None]*Pv[1:-1]])
    A = 0.5*(dfo*wo) @ dfo.T + (fo*wo*V(ro)) @ fo.T
    b = fo @ (wo*src(ro))
    A[:m, :m] += 0.5*(df[:, :-1]*wi) @ df[:, :-1].T + (f[:, :-1]*wi*V(ri)) @ f[:, :-1].T
    b[:m] += f[:, :-1] @ (wi*src(ri))
    g = np.append(df[:, -1] + f[:, -1]/Lo, -(2/Lo)*(2*n + 3)/sc*(-1.0)**(n + 1))
    T = null_space(g[None, :]) if smooth else np.eye(m + N)
    c = -T @ np.linalg.solve(T.T @ A @ T, T.T @ b)
    return -2*b @ c, g @ c

a0 = physical_constants['Bohr radius'][0]*1e10
print(f"alpha symbolic = {alpha} bohr^3 = {float(alpha)*a0**3:.5f} Angstrom^3")
print(f"alpha finite field (F=0.002,0.004 au) = {alpha_ff:.6f} bohr^3")
print(f"lowest p level = {e2p:.8f} Ha")
print(f"<2p|s> = {float(dip2p):.6f} bohr, alpha_2p = {float(alpha2p):.6f} bohr^3, fraction {float(alpha2p/alpha):.6f}")
print(f"small-R residuals: r^5 {res5}, r^4 {res4}")
F = lambda t: float(t)
X = sphere(2, -0.5)
print("worked case R = 2 bohr, E = -0.5 Ha (atomic units):")
print(f" u = {F(X['u']):.6f}, u' = {F(X['du']):.6f}")
print(f" udot = {F(X['ud']):.6f}, udot' = {F(X['dud']):.6f}, Ndot = {F(X['N']):.6f}")
print(f" D = {F(X['D']):.6f}, w = {F(X['w']):.6f}, w'-Dw = {F(X['G']):.6f}")
print(f" <u|s> = {F(X['us']):.6f}, <udot|s> = {F(X['uds']):.6f}, <w|s> = {F(X['ws']):.6f}")
print(" A11, A12, A22 = " + ", ".join(f"{F(t):.7f}" for t in X['A']))
print(" b1, b2 = " + ", ".join(f"{F(t):.7f}" for t in X['b']))
print(" a, b = " + ", ".join(f"{F(t):.7f}" for t in X['c']))
print(f" S = {F(X['S']):.7f}, Delta = {F(X['Delta']):.4e}, Delta(u only) = {F(X['Delta_u']):.4e} bohr^3")
print(f" alpha model = {4.5 - F(X['Delta']):.6f} bohr^3 = {(4.5 - F(X['Delta']))*a0**3:.5f} Angstrom^3")
print(f" slope jump at R = {F(X['jump']):.6f}")
assert abs(ritz(2.0, -0.5, [0, 1])[1] - F(X['jump'])) < 1e-6

print("R/bohr E/Ha  S  Delta(u)  Delta(u,udot) [bohr^3]  1-Delta/alpha  1-Delta/S")
for R in (1.0, 2.0, 3.0, 5.0):
    J0 = ritz(R, -0.5, [])[0]
    for E in (-0.5, -0.125, 0.5):
        Y = sphere(R, E); S, D1, D2 = F(Y['S']), F(Y['Delta_u']), F(Y['Delta'])
        assert abs(4.5 - J0 - S) < 1e-8
        assert abs(4.5 - ritz(R, E, [0])[0] - D1) < 1e-8
        assert abs(4.5 - ritz(R, E, [0, 1])[0] - D2) < 1e-8
        assert 0 < D2 <= D1 <= S < 4.5
        print(f"{R:.0f} {E:6.3f} {S:.5f} {D1:.4e} {D2:.4e} {1 - D2/4.5:.6f} {1 - D2/S:.6f}")

gaps = [ritz(2.0, -0.5, [0, 1], N)[0] - ritz(2.0, -0.5, [0, 1], N, True)[0] for N in (40, 80, 160)]
assert gaps[0] > gaps[1] > gaps[2] > 0 and 3.5 < gaps[1]/gaps[2] < 4.5
print("cost of slope matching, R=2, E=-0.5, N=40,80,160: " + ", ".join(f"{t:.3e}" for t in gaps) + " bohr^3")

Rs = mp.mpf('0.001')
for E in (-0.5, -0.125, 0.5):
    Y = sphere(Rs, E); ratio = Y['Delta']*15552/Rs**9
    assert abs(ratio - 1) < 1e-2 and abs(Y['S']/(4*Rs**3) - 1) < 1e-2
    lead = Y['Delta_u']*525/(4*Rs**7)
    assert abs(lead - (1 - 2*E)**2) < 1e-2*max(1, (1 - 2*E)**2)
    print(f"R=0.001 bohr, E={E} Ha: 15552 Delta/R^9 = {F(ratio):.5f}, 525 Delta(u)/(4R^7) = {F(lead):.5f}")

B, C = sphere(40, -0.125), sphere(40, -0.5)
fB, fC = 1 - B['Delta']/mp.mpf('4.5'), 1 - C['Delta']/mp.mpf('4.5')
assert abs(fB - mp.mpf(2)**20/3**13) < 1e-6 and 0 <= fC < 1e-10
grow = B['raw'][1]*40**2*mp.exp(-20)/(-48)
assert abs(grow - (1 + 4/40 + 20/40**2 + 120/40**3)) < 1e-3
print(f"R=40 bohr: fraction {F(fB):.7f} (E=-0.125 Ha), {F(fC):.2e} (E=-0.5 Ha)")
print(f"udot(40)/(-48 e^(r/2)/r^2) at E=-0.125 Ha = {F(grow):.5f}")

dp0 = 4.5 - ritz(3.0, -0.5, [0, 2])[0]
dp1 = 4.5 - ritz(3.0, -0.125, [0, 1, 2])[0]
assert abs(dp0) < 1e-8 and 1e-7 < dp1 < F(sphere(3, -0.125)['Delta'])
print(f"R=3 bohr, span(u,p), E=-0.5 Ha: alpha = {4.5 - dp0:.8f} bohr^3")
print(f"R=3 bohr, span(u,udot,p), E=-0.125 Ha: Delta = {dp1:.3e} bohr^3")
print("checks complete")
```

Output:

```
alpha symbolic = 9/2 bohr^3 = 0.66683 Angstrom^3
alpha finite field (F=0.002,0.004 au) = 4.499999 bohr^3
lowest p level = -0.12500000 Ha
<2p|s> = 0.744936 bohr, alpha_2p = 2.959621 bohr^3, fraction 0.657694
small-R residuals: r^5 1/128, r^4 2/7
worked case R = 2 bohr, E = -0.5 Ha (atomic units):
 u = 1.484093, u' = 1.312877
 udot = -0.427248, udot' = -1.725582, Ndot = 0.043519
 D = -0.730769, w = -1.250174, w'-Dw = -1.226132
 <u|s> = 0.588740, <udot|s> = 0.031810, <w|s> = -0.639750
 A11, A12, A22 = 1.7789860, -0.5121431, 0.4353231
 b1, b2 = -1.4985869, 0.2301210
 a, b = -1.0436821, -0.6992360
 S = 2.8123782, Delta = 6.0995e-03, Delta(u only) = 2.8761e-01 bohr^3
 alpha model = 4.493900 bohr^3 = 0.66593 Angstrom^3
 slope jump at R = 0.148907
R/bohr E/Ha  S  Delta(u)  Delta(u,udot) [bohr^3]  1-Delta/alpha  1-Delta/S
1 -0.500 1.01286 8.2800e-03 2.7894e-05 0.999994 0.999972
1 -0.125 1.01286 2.2120e-03 1.4885e-05 0.999997 0.999985
1  0.500 1.01286 1.2222e-03 1.3113e-05 0.999997 0.999987
2 -0.500 2.81238 2.8761e-01 6.0995e-03 0.998645 0.997831
2 -0.125 2.81238 6.1301e-02 1.9199e-03 0.999573 0.999317
2  0.500 2.81238 2.7052e-01 3.6246e-03 0.999195 0.998711
3 -0.500 3.88651 1.3180e+00 9.6820e-02 0.978484 0.975088
3 -0.125 3.88651 2.6349e-01 2.0325e-02 0.995483 0.994770
3  0.500 3.88651 2.7051e+00 1.8397e-01 0.959118 0.952665
5 -0.500 4.45091 3.6890e+00 1.3980e+00 0.689330 0.685904
5 -0.125 4.45091 8.7238e-01 1.9819e-01 0.955957 0.955471
5  0.500 4.45091 4.3634e+00 4.2471e+00 0.056202 0.045794
cost of slope matching, R=2, E=-0.5, N=40,80,160: 3.699e-04, 9.958e-05, 2.554e-05 bohr^3
R=0.001 bohr, E=-0.5 Ha: 15552 Delta/R^9 = 0.99917, 525 Delta(u)/(4R^7) = 3.99475
R=0.001 bohr, E=-0.125 Ha: 15552 Delta/R^9 = 0.99850, 525 Delta(u)/(4R^7) = 1.55977
R=0.001 bohr, E=0.5 Ha: 15552 Delta/R^9 = 0.99807, 525 Delta(u)/(4R^7) = 0.00000
R=40 bohr: fraction 0.6576936 (E=-0.125 Ha), 7.72e-24 (E=-0.5 Ha)
udot(40)/(-48 e^(r/2)/r^2) at E=-0.125 Ha = 1.11479
R=3 bohr, span(u,p), E=-0.5 Ha: alpha = 4.50000000 bohr^3
R=3 bohr, span(u,udot,p), E=-0.125 Ha: Delta = 1.158e-02 bohr^3
checks complete
```
